# Folded Acoustic Raman Doublets and the Period of a GaAs/AlAs Superlattice: a program that tests the result

```python
# Result under test: folded LA phonon doublets of a GaAs/AlAs superlattice.
# Rytov: cos(theta) = cos(w T) - (e/2) sin(w f1 T) sin(w f2 T), theta = q d,
# T = transit time of one period, f1, f2 = its shares in the two layers,
# e = (Z1-Z2)^2/(Z1 Z2), Z = density * sound speed, q = 4 pi n / wavelength.
# Mean of doublet m is m/T up to a small term in e, so d = m v_SL / mean.
# Consistent units: nm, ps, THz, GPa, g/cm^3 (speed in nm/ps = km/s).
import numpy as np
from scipy.constants import atomic_mass, c as light_speed
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

pi = np.pi
TO_CM = 1e12 / (100 * light_speed)       # THz to cm^-1
U = atomic_mass * 1e24                   # one u per nm^3, in g/cm^3

# Rough typical material values and chosen layer numbers
lattice = 0.5653
mono = lattice / 2
n1, n2 = 21, 14
m_ga, m_al, m_as = 69.723, 26.982, 74.922
c1, c2 = 119.0, 120.0
wavelength, index1, index2 = 532.0, 4.1, 3.2

rho1 = 4 * (m_ga + m_as) * U / lattice**3
rho2 = 4 * (m_al + m_as) * U / lattice**3
v1, v2 = np.sqrt(c1 / rho1), np.sqrt(c2 / rho2)
z1, z2 = rho1 * v1, rho2 * v2
d1, d2 = n1 * mono, n2 * mono
period = d1 + d2
T = d1 / v1 + d2 / v2
f1, f2 = d1 / v1 / T, d2 / v2 / T
v_sl = period / T
e = (z1 - z2)**2 / (z1 * z2)
n_eff = np.sqrt((d1 * index1**2 + d2 * index2**2) / period)
q = 4 * pi * n_eff / wavelength
theta = q * period
assert 0 < theta < pi


def doublet_phases(m, angle, contrast):
    """Exact roots x of Rytov's relation, with w T = 2 pi m + x."""
    def mismatch(x):
        w = 2 * pi * m + x
        return (np.cos(w) - contrast / 2 * np.sin(w * f1) * np.sin(w * f2)
                - np.cos(angle))
    return np.array([brentq(mismatch, -pi, 0, xtol=1e-14),
                     brentq(mismatch, 0, pi, xtol=1e-14)])


def rytov_lines(m, angle):
    return (m + doublet_phases(m, angle, e) / (2 * pi)) / T


def bloch_frequencies(mass, compliance, angle, count):
    """Lowest frequencies of a periodic chain of masses and springs."""
    n = len(mass)
    k = 1 / compliance
    dyn = np.diag(k + np.roll(k, 1)).astype(complex)
    for j in range(n):
        nxt = (j + 1) % n
        phase = np.exp(1j * angle) if j == n - 1 else 1.0
        dyn[j, nxt] -= k[j] * phase
        dyn[nxt, j] -= k[j] * np.conj(phase)
    dyn /= np.sqrt(np.outer(mass, mass))
    w2 = eigh(dyn, eigvals_only=True, subset_by_index=[0, count - 1])
    return np.sqrt(w2) / (2 * pi)


def layer_grid(parts):
    """Elastic layers cut into cells of thickness mono/parts."""
    h = mono / parts
    reps = [n1 * parts, n2 * parts]
    mass = np.repeat([rho1, rho2], reps) * h
    cell = h / np.repeat([c1, c2], reps)
    return mass, (cell + np.roll(cell, -1)) / 2


# Rytov lines against the elastic eigenproblem, extrapolated to zero step
orders = (1, 2, 3)
lines = np.array([rytov_lines(m, theta) for m in orders])
means = lines.mean(axis=1)
coarse = bloch_frequencies(*layer_grid(4), theta, 7)[1:]
fine = bloch_frequencies(*layer_grid(8), theta, 7)[1:]
elastic = ((4 * fine - coarse) / 3).reshape(3, 2)
elastic_error = np.max(np.abs(elastic / lines - 1))
assert elastic_error < 1e-6

# First-order formulas for mean and half-splitting against exact roots
delta = f1 - f2


def first_order(m, angle, contrast):
    a2 = 4 * pi * m * f1
    mean = contrast / 4 * np.sin(a2) * np.sin(delta * angle) / np.sin(angle)
    half = angle + contrast / 4 * (
        np.cos(angle) - np.cos(a2) * np.cos(delta * angle)) / np.sin(angle)
    return mean, half


weak = e / 100
for m in orders:
    for contrast, tol in ((e, e**2), (weak, 0.01 * weak)):
        lo, hi = doublet_phases(m, theta, contrast)
        mean, half = first_order(m, theta, contrast)
        assert abs((lo + hi) / 2 - mean) < tol
        assert abs((hi - lo) / 2 - half) < tol
    # close to the zone centre the gap enters under a square root
    lo, hi = doublet_phases(m, 0.02, weak)
    near = np.sqrt(0.02**2 + weak * np.sin(2 * pi * m * f1)**2)
    assert abs((hi - lo) / 2 / near - 1) < 1e-3
gap = np.diff(doublet_phases(1, 1e-7, e))[0] / (2 * pi * T)

# The mean hardly depends on q, while each single line does
angles = np.linspace(0.3, pi / 2, 30)
scan = np.array([rytov_lines(1, t) for t in angles])
d_scan = v_sl / scan.mean(axis=1)
assert np.max(np.abs(d_scan / period - 1)) < 1.1 * e / (8 * pi)
assert np.ptp(scan[:, 1]) > 50 * np.ptp(scan.mean(axis=1))

# Lattice chains: rigid monolayers, and separate atomic layers
rigid = bloch_frequencies(*layer_grid(1), theta, 7)[1:].reshape(3, 2)
area = lattice**2 / 2
cations = np.repeat([m_ga, m_al], [n1, n2])
atom_mass = np.column_stack([np.full(n1 + n2, m_as), cations]).ravel()
atom_mass = atom_mass * U / area
atom_comp = np.repeat(mono / 2 / np.repeat([c1, c2], [n1, n2]), 2)
atomic = bloch_frequencies(atom_mass, atom_comp, theta, 7)[1:].reshape(3, 2)
w_lines = 2 * pi * lines
lowering = (f1 * (w_lines * mono / v1)**2
            + f2 * (w_lines * mono / v2)**2) / 24
expected_drop = (lines * lowering).mean(axis=1)
actual_drop = means - rigid.mean(axis=1)
assert np.all(np.abs(actual_drop / expected_drop - 1) < 0.10)
edge_rigid = bloch_frequencies(np.array([rho1 * mono]),
                               np.array([mono / c1]), pi, 1)[0]
edge_atomic = bloch_frequencies(np.array([m_as, m_ga]) * U / area,
                                np.full(2, mono / 2 / c1), pi, 1)[0]

# Finite free stack: explicit photoelastic sum over its normal modes
stack = 40
mass0, comp0 = layer_grid(1)
mass = np.tile(mass0, stack)
spring = 1 / np.tile(comp0, stack)[:-1]
diag = (np.append(spring, 0) + np.insert(spring, 0, 0)) / mass
off = -spring / np.sqrt(mass[1:] * mass[:-1])
w2, vec = eigh_tridiagonal(diag, off, select='i', select_range=(0, 219))
w2, vec = w2[1:], vec[:, 1:]             # drop the rigid translation
nu_stack = np.sqrt(w2) / (2 * pi)
stretch = np.diff(vec / np.sqrt(mass)[:, None], axis=0)
wave = np.exp(1j * q * mono * np.arange(1, len(mass)))


def raman(p1, p2):
    p = np.tile(np.repeat([p1, p2], [n1, n2]), stack)
    p = (p[1:] + p[:-1]) / 2
    return np.abs((p * wave) @ stretch)**2 / w2


with_contrast, without = raman(1.0, 0.1), raman(1.0, 1.0)
spacing = 0.5 / T / stack
peaks = np.zeros((2, 2))
strength_ratio = 0.0
for m in (1, 2):
    for s, (low, high) in enumerate(((m - 0.5, m), (m, m + 0.5))):
        inside = np.where((nu_stack > low / T) & (nu_stack < high / T))[0]
        best = inside[np.argmax(with_contrast[inside])]
        peaks[m - 1, s] = nu_stack[best]
        assert abs(nu_stack[best] - rigid[m - 1, s]) < spacing
        if m == 1:
            strength_ratio = max(strength_ratio,
                                 without[best] / with_contrast[best])
assert strength_ratio < 0.05

# Recovered periods from the three sets of lines
order_array = np.array(orders)
d_rytov = order_array * v_sl / means
d_atomic = order_array * v_sl / atomic.mean(axis=1)
d_rigid = order_array * v_sl / rigid.mean(axis=1)
assert np.all(np.abs(d_rytov / period - 1) < 1.1 * e / (8 * pi * order_array))

# Sizes of neglected effects and input errors
x1 = d1 / period


def speed(fraction, stiff2=c2):
    return 1 / (fraction / v1 + (1 - fraction) / np.sqrt(stiff2 / rho2))


err_fraction = abs(speed(x1 + 0.05) / v_sl - 1)
err_stiff = speed(x1, 1.05 * c2) / v_sl - 1
err_read = 0.1 / (means[0] * TO_CM)
err_heat = 5e-5 * 100                    # rough speed loss per K, times 100 K
err_mismatch = (0.5661 / lattice - 1) * (1 + 2 * 0.45) * d2 / period
k0 = 2 * pi / wavelength
p1, p2 = index1 * k0 * d1, index2 * k0 * d2
optical = np.arccos(np.cos(p1) * np.cos(p2) - (index1 / index2
                    + index2 / index1) / 2 * np.sin(p1) * np.sin(p2))
err_optical = 2 * optical / theta - 1
assert abs(err_optical) < 0.01
nu_laser = light_speed * 1e-3 / wavelength
shifted = [rytov_lines(1, theta * (1 - lines[0, s] / (2 * nu_laser)))[s]
           for s in (0, 1)]
err_stokes = means[0] / np.mean(shifted) - 1
absorption = 0.005                       # rough mean value, 1/nm
depth = np.linspace(0, 6000, 600001)
decay = np.exp(-absorption * depth)
on_peak = np.trapezoid(decay, depth) if hasattr(np, "trapezoid") \
    else np.trapz(decay, depth)
turned = decay * np.exp(1j * absorption * depth)
off_peak = np.sum((turned[1:] + turned[:-1]) / 2) * (depth[1] - depth[0])
assert abs(abs(off_peak / on_peak)**2 - 0.5) < 1e-4
width = 2 * absorption * v_sl / (2 * pi) * TO_CM


def row(values, digits=3):
    return "  ".join(f"{value:.{digits}f}" for value in values)


print(f"lattice constant {lattice} nm; monolayers {n1} GaAs, {n2} AlAs")
print(f"d1, d2, period: {row((d1, d2, period), 4)} nm")
print(f"c11 GaAs, AlAs: {c1}, {c2} GPa")
print(f"densities: {row((rho1, rho2))} g/cm^3")
print(f"sound speeds v1, v2, v_SL: {row((v1, v2, v_sl), 4)} km/s")
print(f"impedances Z1, Z2: {row((z1, z2))} 10^6 kg/(m^2 s)")
print(f"contrast e: {e:.5f}; f1, f2: {row((f1, f2), 4)}")
print(f"transit time T: {T:.4f} ps; 1/T: {1 / T:.5f} THz")
print(f"1/T as wavenumber: {TO_CM / T:.3f} cm^-1")
print(f"wavelength {wavelength} nm; indices {index1}, {index2}")
print(f"mean index {n_eff:.4f}; q {q:.5f} 1/nm; theta {theta:.4f} rad")
for m in orders:
    bare = (m + np.array([-1, 1]) * theta / (2 * pi)) / T * TO_CM
    print(f"m={m} lines for e=0: {row(bare)} cm^-1")
    print(f"m={m} Rytov lines: {row(lines[m - 1] * TO_CM)} cm^-1")
    print(f"m={m} mean: {means[m - 1] * TO_CM:.4f} cm^-1")
    exact_shift = doublet_phases(m, theta, e).mean()
    print(f"m={m} mean phase shift exact, first order: "
          f"{row((exact_shift, first_order(m, theta, e)[0]), 6)} rad")
print(f"m=1 mean: {means[0]:.5f} THz")
print(f"m=1 zone-centre gap: {gap * TO_CM:.3f} cm^-1")
print(f"largest relative gap Rytov/elastic solver: {elastic_error:.1e}")
print(f"period from Rytov means, m=1,2,3: {row(d_rytov, 4)} nm")
print(f"period from atomic chain: {row(d_atomic, 4)} nm")
print(f"period from rigid-monolayer chain: {row(d_rigid, 4)} nm")
print(f"m=1 period bounds, fraction unknown: "
      f"{row((v1 / means[0], v2 / means[0]))} nm")
print(f"GaAs LA zone edge, atomic, rigid: "
      f"{row((edge_atomic, edge_rigid), 2)} THz")
print(f"theta 0.3 to pi/2: recovered period varies {np.ptp(d_scan):.5f} nm")
print(f"same range: upper m=1 line moves {np.ptp(scan[:, 1]) * TO_CM:.3f} cm^-1")
print(f"{stack}-period stack peaks m=1: {row(peaks[0] * TO_CM)} cm^-1")
print(f"{stack}-period stack peaks m=2: {row(peaks[1] * TO_CM)} cm^-1")
print(f"rigid chain lines m=1: {row(rigid[0] * TO_CM)} cm^-1")
print(f"rigid chain lines m=2: {row(rigid[1] * TO_CM)} cm^-1")
print(f"stack mode spacing: {spacing * TO_CM:.3f} cm^-1")
print(f"m=1 strength, equal p / p ratio 0.1: {strength_ratio:.5f}")
print(f"period error, d1/d off by 0.05: {100 * err_fraction:.2f} %")
print(f"period error, AlAs c11 off by 5 %: {100 * err_stiff:.2f} %")
print(f"period error, mean misread by 0.1 cm^-1: {100 * err_read:.2f} %")
print(f"period error, 100 K heating (rough): {100 * err_heat:.2f} %")
print(f"period growth by AlAs mismatch: {100 * err_mismatch:.2f} %")
print(f"change of q by optical layering: {100 * err_optical:.3f} %")
print(f"period error, Stokes change of q: {100 * err_stokes:.5f} %")
print(f"absorption {absorption} 1/nm: full line width {width:.3f} cm^-1")
print("no test failed")
```

It prints:

```
lattice constant 0.5653 nm; monolayers 21 GaAs, 14 AlAs
d1, d2, period: 5.9356  3.9571  9.8927 nm
c11 GaAs, AlAs: 119.0, 120.0 GPa
densities: 5.318  3.747 g/cm^3
sound speeds v1, v2, v_SL: 4.7303  5.6593  5.0627 km/s
impedances Z1, Z2: 25.157  21.204 10^6 kg/(m^2 s)
contrast e: 0.02929; f1, f2: 0.6422  0.3578
transit time T: 1.9541 ps; 1/T: 0.51176 THz
1/T as wavenumber: 17.070 cm^-1
wavelength 532.0 nm; indices 4.1, 3.2
mean index 3.7659; q 0.08895 1/nm; theta 0.8800 rad
m=1 lines for e=0: 14.680  19.461 cm^-1
m=1 Rytov lines: 14.664  19.489 cm^-1
m=1 mean: 17.0766 cm^-1
m=1 mean phase shift exact, first order: 0.002286  0.002298 rad
m=2 lines for e=0: 31.750  36.532 cm^-1
m=2 Rytov lines: 31.709  36.568 cm^-1
m=2 mean: 34.1381 cm^-1
m=2 mean phase shift exact, first order: -0.000980  -0.000984 rad
m=3 lines for e=0: 48.820  53.602 cm^-1
m=3 Rytov lines: 48.814  53.598 cm^-1
m=3 mean: 51.2061 cm^-1
m=3 mean phase shift exact, first order: -0.001864  -0.001877 rad
m=1 mean: 0.51194 THz
m=1 zone-centre gap: 0.722 cm^-1
largest relative gap Rytov/elastic solver: 3.9e-08
period from Rytov means, m=1,2,3: 9.8892  9.8935  9.8937 nm
period from atomic chain: 9.8934  9.9099  9.9306 nm
period from rigid-monolayer chain: 9.9034  9.9489  10.0180 nm
m=1 period bounds, fraction unknown: 9.240  11.054 nm
GaAs LA zone edge, atomic, rigid: 7.40  5.33 THz
theta 0.3 to pi/2: recovered period varies 0.00160 nm
same range: upper m=1 line moves 3.384 cm^-1
40-period stack peaks m=1: 14.692  19.412 cm^-1
40-period stack peaks m=2: 31.599  36.298 cm^-1
rigid chain lines m=1: 14.649  19.455 cm^-1
rigid chain lines m=2: 31.556  36.340 cm^-1
stack mode spacing: 0.213 cm^-1
m=1 strength, equal p / p ratio 0.1: 0.00288
period error, d1/d off by 0.05: 0.87 %
period error, AlAs c11 off by 5 %: 0.87 %
period error, mean misread by 0.1 cm^-1: 0.59 %
period error, 100 K heating (rough): 0.50 %
period growth by AlAs mismatch: 0.11 %
change of q by optical layering: 0.010 %
period error, Stokes change of q: 0.00089 %
absorption 0.005 1/nm: full line width 0.269 cm^-1
no test failed
```
